# Marching the projected-range equation with analytic soft collisions

A bismuth ion slowing down in vanadium can lose up to 63% of its energy in one collision. In a power-law model of these collisions, suppose that every loss below 4.9% of the current energy is thrown away. The computed projected range comes out 20% too large. Put those small losses back through two elementary integrals, on the same energy grid, and the relative error falls to $2\times10^{-5}$. Why do collisions that are individually so weak carry so much, and why are two integrals enough?

## The equation

Let an ion of mass $M_1$ and energy $E$ move in a random, infinite medium with $N$ atoms of mass $M_2$ per volume. Collisions are elastic, binary and independent. Electrons act as a continuous drag with stopping cross-section $S_e$. The projected range $R(E)$ is the mean distance reached along the initial direction.

Follow the ion over a short path $\delta$. It advances by $\delta$. With probability $N\delta\,d\sigma$ it also loses energy $T$ and turns by an angle $\phi$. Its remaining mean displacement is $R(E-T)$ along the new direction. Averaged over azimuth, only the component $\cos\phi\,R(E-T)$ along the old direction survives. Hence

$$R(E)=\delta+N\delta\!\int\! d\sigma\,\cos\phi\,R(E-T)+\Big(1-N\delta\!\int\! d\sigma\Big)R(E-NS_e\delta).$$

Expand the last term to first order in $\delta$, cancel $R(E)$ and divide by $\delta$:

$$N\!\int\! d\sigma\,[R(E)-\cos\phi\,R(E-T)]+NS_e\frac{dR}{dE}=1 .$$

If the total cross-section is infinite, the derivation is done with a lower cutoff on $T$. The cutoff can then be removed if $\int T\,d\sigma$ is finite, because the bracket vanishes in proportion to $T$.

Write $x=T/E$ and $A=M_2/M_1$. The recoil momentum squared is $2M_2T$, so momentum conservation gives

$$2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\cos\phi .$$

Dividing by $2M_1E$ and solving for the cosine,

$$\cos\phi=\frac{1-ax}{\sqrt{1-x}},\qquad a=\frac{1+A}{2},\qquad 0<x<\gamma=\frac{4A}{(1+A)^2}.$$

## A grid small enough for pencil and paper

Take $d\sigma=C E^{-m}T^{-1-m}dT$ with $m=1/2$, no electronic stopping, and $A=1/3$. Then $\gamma=3/4$ and $a=2/3$. Since $d\sigma=CE^{-1}x^{-3/2}dx$, in units with $NC=1$ the equation is

$$\int_0^{3/4}x^{-3/2}\,[R(E)-\cos\phi\,R(E(1-x))]\,dx=E .$$

Try $R=KE$. The energy cancels, leaving $K=1/I$ with

$$I=\int_0^{3/4}x^{-3/2}\big[1-(1-\tfrac23x)\sqrt{1-x}\big]dx .$$

Integrate the part $1-\sqrt{1-x}$ by parts, then put $x=\sin^2\theta$, with upper limit $\theta=\pi/3$:

$$I=-\frac{2}{\sqrt3}+\frac{2\pi}{3}+\frac23\Big(\frac{\pi}{3}+\frac{\sqrt3}{4}\Big)=\frac{8\pi}{9}-\frac{\sqrt3}{2}=1.9265 .$$

So $K=0.5191$.

Now choose energies that double from node to node. Call the ranges at $E,E/2,E/4,E/8$ by the names $R_0,R_1,R_2,R_3$; the last three are known. The step in $u=\ln E$ is $h=\ln2$. Losses with $x<1/2$ end in the top cell, next to the unknown $R_0$: these are the soft collisions. Losses with $1/2<x<3/4$ end in the cell below.

**Soft part.** Let primes mean $d/du$. Because $\ln(1-x)=-x-x^2/2-\dots$,

$$R(E(1-x))=R-xR'+\tfrac12x^2(R''-R')+\dots,$$

$$\cos\phi=(1-ax)(1+\tfrac12x+\tfrac38x^2+\dots)=1-\tfrac A2x+\big(\tfrac18-\tfrac A4\big)x^2+\dots$$

Multiply the two series and subtract the product from $R$:

$$R-\cos\phi\,R(E(1-x))=x\,B_1+x^2B_2+O(x^3),$$
$$B_1=R'+\tfrac A2R,\qquad B_2=\big(\tfrac A4-\tfrac18\big)R+\tfrac{1-A}{2}R'-\tfrac12R'' .$$

The factor $x$ makes the singularity integrable. The number of soft collisions, $\int x^{-3/2}dx$, diverges at zero, but to second order in $x$ their effect needs only

$$\mu_1=\int_0^{1/2}x^{-1/2}dx=1.4142,\qquad \mu_2=\int_0^{1/2}x^{1/2}dx=0.2357 .$$

The derivatives come from backward differences:

$$R'\simeq\frac{1}{h}\Big(\tfrac{11}{6}R_0-3R_1+\tfrac32R_2-\tfrac13R_3\Big),\qquad R''\simeq\frac{R_0-2R_1+R_2}{h^2}.$$

With $A=1/3$, the sum $\mu_1B_1+\mu_2B_2$ is

$$3.929R_0-5.970R_1+2.985R_2-0.718R_3 .$$

**Hard part.** The weight of the second cell is $\int_{1/2}^{3/4}x^{-3/2}dx=0.5190$. Evaluate the bracket once, at the cell's logarithmic midpoint, $1-x=2^{-3/2}$, where $\cos\phi=0.957$. Quadratic interpolation there gives $0.375R_1+0.75R_2-0.125R_3$. The contribution is

$$0.519R_0-0.186R_1-0.373R_2+0.062R_3 .$$

**Solve.** Adding the two parts,

$$4.448R_0-6.157R_1+2.613R_2-0.656R_3=E .$$

Insert the exact lower values $0.2595E$, $0.1298E$ and $0.0649E$. Then $R_0=2.301E/4.448=0.517E$, which is 0.3% below the exact value. If the lower values also come from this recipe, insert $R=K_hE$ at all four nodes. The left side becomes $1.941K_hE$, so $K_h=0.515$, or 0.7% low.

Without the soft part, the same substitution gives $0.3405K_h=1$ and $K_h=2.94$, more than five times too large.

## The general march

For a screened atom, use the reduced energy $\varepsilon=aAE/[(1+A)Z_1Z_2e^2]$; in this definition and in $\pi a^2$ below, $a$ is the screening length. With $t=\varepsilon^2x/\gamma$, take $d\sigma=\pi a^2g(t)\,dt$, where

$$g(t)=\frac{\lambda}{2}t^{-1-m}\big[1+(2\lambda t^{1-m})^q\big]^{-1/q},$$

with $m=1/3$, $q=2/3$, $\lambda=1.309$, a fit of Thomas–Fermi type. Replacing the bracket by 1 restores the power law. Measure $R$ in units of $1/(N\pi a^2)$. For electronic drag proportional to speed, define $k$ by $S_e/(\pi a^2E)=\gamma k\varepsilon^{-1/2}$. Then

$$\int g(t)\,[R(E)-\cos\phi\,R(E(1-x))]\,dt+\gamma k\varepsilon^{-1/2}R'=1 .$$

The soft cell is $x<x_1=1-e^{-h}$. Its moments are $\mu_n=(\gamma/\varepsilon^2)^nG_n$, with $G_n=\int_0^{t_1}t^ng\,dt$ and $t_1=\varepsilon^2x_1/\gamma$. Substitute $t=t_1v^{1/\beta}$, where $\beta=q(1-m)$, and put $b=(n-m)/\beta$, $w_1=(2\lambda t_1^{1-m})^q$:

$$G_n=\frac{\lambda t_1^{n-m}}{2\beta}\int_0^1v^{b-1}(1+w_1v)^{-1/q}dv=\frac{\lambda t_1^{n-m}}{2(n-m)}\,{}_2F_1\Big(\frac1q,b;b+1;-w_1\Big).$$

No lower cutoff appears. The condition is $m<1$; at $m=1$ even the first moment diverges.

At node $i$ the procedure is:

1. Form $\mu_1B_1+\mu_2B_2$ and the electronic term with the backward differences above.
2. In each harder cell, between nodes $i-j$ and $i-j-1$ with $j\ge1$, integrate by six-point Gauss quadrature in $\ln(1-x)$. At a fraction $s$ of the way down the cell, use
$$\tfrac12(1-s)(2-s)R_{i-j}+s(2-s)R_{i-j-1}-\tfrac12s(1-s)R_{i-j-2}.$$
3. End the last cell at $x=\gamma$.
4. Solve the resulting linear equation for $R_i$.

The lookback, $\ln[1/(1-\gamma)]$, is finite for unequal masses. At $A=1$ it is infinite, and a separate tail down to zero energy must be supplied.

## Convergence to an exact solution

For the power law, let the electronic term be $\gamma k\varepsilon^{-2m}R'$, so that both kinds of stopping scale alike. With $\alpha=\tfrac12\lambda\gamma^m$, inserting $R=K\varepsilon^{2m}$ gives

$$K=\frac{1}{\alpha I+2m\gamma k},\qquad I=\int_0^\gamma x^{-1-m}\big[1-(1-ax)(1-x)^r\big]dx,$$

where $r=2m-\tfrac12$ and $a=(1+A)/2$ again. Split off the term with $ax$ and integrate the rest by parts. The boundary term at zero vanishes as $x^{1-m}$. For unequal masses ($\gamma<1$), with the incomplete beta function $B_\gamma(p,q)=\int_0^\gamma x^{p-1}(1-x)^{q-1}dx$,

$$I=-\frac{1-(1-\gamma)^r}{m\gamma^m}+\frac rmB_\gamma(1-m,r)+aB_\gamma(1-m,1+r).$$

The expected error follows from counting powers of $h$. Interpolation errs by $h^3$ in cells whose weights scale as $h^{-m}j^{-1-m}$, where $j$ is the cell number, and the sum over $j$ converges. The dropped cubic term gives $\int_0^{x_1}x^{2-m}dx\sim h^{3-m}$. The difference for $R''$ errs by $h$ and is multiplied by $\mu_2\sim h^{2-m}$. All three give $h^{3-m}$; the electronic derivative gives $h^3$.

Marches with $k=0.1$ over $\ln E$ intervals of 12, started from exact values, gave these relative errors at the top:

| $A$ | $m$ | $h=0.1$ | $h=0.05$ | $h=0.025$ |
|---|---|---|---|---|
| 0.244 | 1/3 | $1.3\times10^{-4}$ | $2.2\times10^{-5}$ | $3.5\times10^{-6}$ |
| 0.244 | 1/2 | $3.6\times10^{-4}$ | $7.3\times10^{-5}$ | $1.4\times10^{-5}$ |
| 4.10 | 1/3 | $8.1\times10^{-5}$ | $1.3\times10^{-5}$ | $2.1\times10^{-6}$ |

The last halving gives orders 2.64, 2.41 and 2.65, against 2.67, 2.50 and 2.67. The small shortfall probably comes from higher powers of $h$. The third row has a target heavier than the ion, so $\cos\phi$ can be negative; the method is unchanged.

The opening 20% can now be computed. For the first row at $h=0.05$, $x_1=0.0488$ and $I=0.860$. The first-order soft part of $I$ is

$$\frac{x_1^{2/3}}{2/3}\Big(\frac A2+\frac23\Big)=0.200\times0.789=0.158 .$$

Here $\alpha=0.561$, so the denominator of $K$ is $0.483+0.042=0.525$. Omitting the soft part removes $0.561\times0.158=0.089$, or 17%, and the range grows by $1/(1-0.169)=1.20$. The loss scales as $h^{1-m}$: halving the step removes only 37% of it. Keeping $\mu_1$ but not $\mu_2$ leaves an error of $1.3\times10^{-4}$. The second moment brings this down to $2.2\times10^{-5}$.

## What happens to a wrong start

The march needs values below its first node. The difference $D$ between two solutions with different starts obeys the equation with zero on the right. Following ions as before, $D(E)$ is the average of the starting error where the ion enters the starting region, multiplied by its direction cosine there. In the continuous equation, $|D|$ therefore cannot exceed the largest starting error.

For the power law and a target lighter than the ion, $\cos\phi$ is positive and the slowest decay has the form $D\propto E^s$ with real $s$, where

$$\alpha\int_0^\gamma x^{-1-m}[1-\cos\phi(1-x)^s]dx+\gamma ks=0 .$$

For $A=0.244$, $m=1/3$ and $k=0.1$, numerical root finding gives $s=-0.071$; two marches with different starts give the same exponent. The absolute error fades slowly, but $R$ grows as $E^{2/3}$. A 20% starting error therefore shrinks to about $0.2\,e^{-12(0.667+0.071)}\approx3\times10^{-5}$ of the range at the top. The marches give $2.6\times10^{-5}$.

## Bismuth in vanadium

Take a rough bcc lattice constant of 0.303 nm, so $N=2/0.303^3=71.9$ nm$^{-3}$. The Thomas–Fermi screening length $0.8853a_0/(Z_1^{2/3}+Z_2^{2/3})^{1/2}$, with Bohr radius $a_0$, is 0.0090 nm. At 100 keV, $\varepsilon=0.0641$, and the length unit is 54.7 nm. The Lindhard–Scharff formula for velocity-proportional stopping gives $k=0.119$; the ion moves at 0.14 Bohr speeds, well inside the low-velocity regime.

A power-law estimate, with the electronic term frozen at its top value, is

$$R\approx54.7\times\frac{0.0641^{2/3}}{0.483+0.667\times0.630\times0.119\times0.0641^{1/6}}=17.0\ \text{nm}.$$

The march with the full screened law, started at 1 eV from this type of estimate, gives 18.427, 18.429 and 18.429 nm for 24, 48 and 96 nodes per decade. The projected range in this model is **18.4 nm (184 Å)**. Two things make this longer than the estimate. Screening weakens the collisions relative to the pure power law. Also, the electronic term, frozen at its top value in the estimate, is really smaller at lower energies, in proportion to $\varepsilon^{1/6}$. Starting at 0.1 eV changes the result by about $2\times10^{-7}$ of itself.

The ranges at 0.1, 1 and 10 keV are 0.18, 0.82 and 3.8 nm. Between 10 and 100 keV the mean logarithmic slope is 0.685, near the power-law value 2/3. Screening raises the slope; electronic drag, which grows faster with energy than nuclear stopping here, lowers it.

A Monte Carlo simulation of 20,000 ions, with the same cross-sections but explicit directions in three dimensions, gives $18.51\pm0.04$ nm. That is 0.4% above the march, or two standard errors. The simulation omits losses below $10^{-4}$ of the maximum, which lengthens its range by roughly $(10^{-4})^{2/3}=0.2\%$, and it stops each ion at 10 eV, which takes back about 0.1%. Its depth spread is 6.0 nm.

Consider a real implant at 100 keV with a dose of $10^{15}$ ions/cm². Even the second digit of the range is uncertain. With the function $g$ and $S_e$ held fixed, the universal screening length, 0.0097 nm, gives 16.8 nm, a shift of 9%. That length belongs, however, to a softer screening function than the Thomas–Fermi one. With the universal (ZBL) potential itself and the same $S_e$, the range equation gives about 21.2 nm, 15% above the model value, since the Thomas–Fermi fit gives stronger nuclear stopping at small $\varepsilon$. Raising electronic stopping by 20% gives 18.2 nm; removing it gives 19.5 nm. A rough sputtering yield of 10 atoms per ion would remove $10\times10/71.9=1.4$ nm of surface at this dose. A Gaussian profile would peak near 0.9 Bi per 100 V atoms, so the target stays nearly pure. Real vanadium is also crystalline. Lindhard's low-energy estimate of the $\langle111\rangle$ channelling angle is 7.9°, and 3.8% of randomly oriented grains would have such an axis within that angle of the beam. Ions channelled there can go much deeper, a tail this random-medium model cannot give. Nor does it include diffusion during annealing. At low energy the picture of separate two-body collisions also fails. At 1 keV, about a quarter of the model's nuclear stopping already comes from impact parameters larger than 0.15 nm, the radius of a sphere with the volume per atom. The entire range at that energy is less than 5% of the result.
